# The error of Slater's half-occupied eigenvalue: a guided derivation: verification in Python

```python
"""Slater's half-occupied eigenvalue and its leading error.

Result under test: for a smooth energy E(f), 0 <= f <= 1,
    E(1) - E(0) = eps(1/2) + E'''(1/2)/24 + (fifth derivative)/1920 + ...
where f is the occupation of the moved electron and eps = dE/df is the
eigenvalue of its orbital.  Example: Ca, 4s occupation 1 + f, restricted LDA,
placed at the centre of a spherical pore (radius R) in a dielectric (constant k).
Algebra is in atomic units; printed energies are in eV, lengths in angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar
from pyscf import gto, dft, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------- Taylor coefficients and the integral form of the error ----------
h = sp.symbols("h")
step_series = sp.series(sp.exp(h / 2) - sp.exp(-h / 2), h, 0, 7).removeO()
assert step_series.coeff(h, 3) == sp.Rational(1, 24)
assert step_series.coeff(h, 5) == sp.Rational(1, 1920)


def kernel_error(third_derivative):
    left = quad(lambda t: 0.5 * t**2 * third_derivative(t), 0, 0.5)[0]
    right = quad(lambda t: 0.5 * (1 - t)**2 * third_derivative(t), 0.5, 1)[0]
    return left + right


assert abs(kernel_error(np.exp) - (np.e - 1 - np.exp(0.5))) < 1e-10


def power_third(t):
    return (4 / 3) * (1 / 3) * (-2 / 3) * t**(-5 / 3)


power_error = 1 - (4 / 3) * 0.5**(1 / 3)
power_estimate = power_third(0.5) / 24
assert abs(kernel_error(power_third) - power_error) < 1e-7
assert abs(power_estimate) < 0.8 * abs(power_error)
show("f^(4/3) model, true midpoint error", power_error)
show("f^(4/3) model, third-derivative estimate", power_estimate)

# ---------- helium-like atom with one scaled 1s orbital ----------
# Spins are kept equal at every n, so the single electron at n = 1 repels itself
# and E(1)-E(2) is not close to helium's real ionization energy.
coulomb_1s = quad(lambda r: 4 * r**2 * np.exp(-2 * r)
                  * (1 / r - np.exp(-2 * r) * (1 + 1 / r)), 0, 40)[0]
c_model = 5 / 32


def scaled_energy(n, zeta, charge):
    return n * zeta**2 / 2 - n * charge * zeta + coulomb_1s * n**2 * zeta / 4


def best_scale(n, charge):
    return minimize_scalar(lambda z: scaled_energy(n, z, charge),
                           bracket=(0.5 * charge, charge), tol=1e-10).x


for charge in (2.0, 3.0):
    z_mid = best_scale(1.5, charge)
    slope = (scaled_energy(1.51, z_mid, charge)
             - scaled_energy(1.49, z_mid, charge)) / 0.02
    relaxed = (scaled_energy(2, best_scale(2, charge), charge)
               - scaled_energy(1, best_scale(1, charge), charge))
    frozen = scaled_energy(2, z_mid, charge) - scaled_energy(1, z_mid, charge)
    assert abs(relaxed - slope + c_model**2 / 8) < 1e-6
    assert abs(frozen - slope) < 1e-9
    if charge == 2.0:
        show("He-like model, E(2)-E(1)", relaxed * EV, "eV")
        show("He-like model, midpoint slope", slope * EV, "eV")
        show("He-like model, midpoint error", (relaxed - slope) * EV, "eV")

# ---------- calcium atom with fractional 4s occupation ----------


def even_tempered(s_set, p_set):
    basis = []
    for ang, (start, ratio, count) in ((0, s_set), (1, p_set)):
        basis += [[ang, [start * ratio**i, 1.0]] for i in range(count)]
    return basis


def calcium(basis, charge=0, spin=0):
    return gto.M(atom="Ca 0 0 0", basis={"Ca": basis}, charge=charge,
                 spin=spin, verbose=0)


def occupations(f, size):
    occ = np.zeros(size)
    occ[:9] = 2.0
    occ[9] = 1.0 + f
    return occ


def prepare(mf, xc):
    mf.xc = xc
    mf.grids.atom_grid = {"Ca": (100, 50)}
    mf.grids.prune = None
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 5e-7
    mf.max_cycle = 100
    return mf


def solve(mol, f, xc="lda,vwn", relativistic=False, dm0=None):
    mf = dft.RKS(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    prepare(mf, xc)
    occ = occupations(f, mol.nao_nr())
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occ
    mf.kernel(dm0)
    assert mf.converged
    return mf


main_basis = even_tempered((0.012, 2.2, 23), (0.03, 2.3, 14))
atom = calcium(main_basis)
f_grid = [0.0, 0.25, 0.5, 0.75, 1.0]
runs = {}
density = None
for f in [1.0, 0.75, 0.5, 0.25, 0.0]:
    runs[f] = solve(atom, f, dm0=density)
    density = np.array(runs[f].make_rdm1())
energy = {f: runs[f].e_tot * EV for f in f_grid}
eps = np.array([runs[f].mo_energy[9] * EV for f in f_grid])
for f, e in zip(f_grid, eps):
    show(f"Ca 4s eigenvalue at f={f:.2f}", e, "eV")

# Janak's theorem: slope of independently converged total energies
dm_half = np.array(runs[0.5].make_rdm1())
slope = (solve(atom, 0.51, dm0=dm_half).e_tot
         - solve(atom, 0.49, dm0=dm_half).e_tot) * EV / 0.02
assert abs(slope - eps[2]) < 3e-4
show("Ca energy slope at f=0.5", slope, "eV", 5)

difference = energy[1.0] - energy[0.0]
error = difference - eps[2]
third = (-eps[0] + 16 * eps[1] - 30 * eps[2] + 16 * eps[3] - eps[4]) / 0.75
fifth = (eps[0] - 4 * eps[1] + 6 * eps[2] - 4 * eps[3] + eps[4]) / 0.25**4
half_error = energy[0.75] - energy[0.25] - 0.5 * eps[2]
simpson_value = (eps[0] + 4 * eps[2] + eps[4]) / 6
assert abs(error - third / 24) < 0.15 * abs(error)
assert 7.0 < error / half_error < 9.5
assert abs(simpson_value - difference) < 0.2 * abs(error)
show("Ca ionization energy, energy difference", -difference, "eV")
show("Ca ionization energy, Slater", -eps[2], "eV")
show("Ca E(1)-E(0)-eps(1/2)", error, "eV", 5)
show("Ca third derivative at f=0.5", third, "eV")
show("Ca third derivative / 24", third / 24, "eV", 5)
show("Ca fifth derivative / 1920", fifth / 1920, "eV", 5)
show("Ca error left after third-derivative term", error - third / 24, "eV", 5)
show("Ca error for step 0.5", half_error, "eV", 5)
show("Ca error ratio, step 1 to step 0.5", error / half_error, "", 3)
show("Ca ionization energy, Simpson", -simpson_value, "eV")

# split of the error: orbitals frozen at half occupation, then relaxed
middle = runs[0.5]
orbitals = middle.mo_coeff
core_h = middle.get_hcore()


def frozen_parts(f):
    dm = (orbitals * occupations(f, atom.nao_nr())) @ orbitals.T
    classical = np.sum(dm * core_h) + 0.5 * np.sum(dm * middle.get_j(atom, dm))
    return classical * EV, float(middle.get_veff(atom, dm).exc) * EV


cl0, xc0 = frozen_parts(0.0)
cl1, xc1 = frozen_parts(1.0)
phi = orbitals[:, 9]
classical_slope = phi @ (core_h + middle.get_j(atom, dm_half)) @ phi * EV
assert abs(cl1 - cl0 - classical_slope) < 1e-5
xc_error = xc1 - xc0 - (eps[2] - classical_slope)
relax0 = energy[0.0] - cl0 - xc0
relax1 = energy[1.0] - cl1 - xc1
assert relax0 < 0 and relax1 < 0
show("Ca frozen-orbital xc part of error", xc_error, "eV", 5)
show("Ca relaxation energy r(0)", relax0, "eV", 5)
show("Ca relaxation energy r(1)", relax1, "eV", 5)
show("Ca relaxation part of error", relax1 - relax0, "eV", 5)

# ---------- pore in a low-k film ----------
radius_A, k_static, k_optical, field_MV_cm = 7.0, 2.5, 2.0, 1.0
radius = radius_A / BOHR


def born_shift(k):
    return -(1 - 1 / k) / (2 * radius) * EV


def field_energy(mf, f):
    """Medium energy from the enclosed charge of the computed density."""
    r = np.linspace(radius, 60.0, 4001)
    points = np.column_stack((0 * r, 0 * r, r))
    ao = atom.eval_gto("GTOval_sph", points)
    rho = ((ao @ mf.mo_coeff)**2) @ occupations(f, atom.nao_nr())
    shell = 4 * np.pi * r**2 * rho
    pieces = 0.5 * (shell[1:] + shell[:-1]) * np.diff(r)
    outside = np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
    charge = 1 - f + outside
    integral = simpson(charge**2 / r**2, x=r) + (1 - f)**2 / r[-1]
    return -(1 - 1 / k_static) / 2 * integral * EV, outside[0]


w_ion, _ = field_energy(runs[0.0], 0.0)
w_neutral, leaked = field_energy(runs[1.0], 1.0)
shift = born_shift(k_static)
assert abs(w_ion - w_neutral - shift) < 0.01
show("Pore radius", radius_A, "angstrom", 1)
show("Static dielectric constant", k_static, "", 1)
show("Pore shift of ionization energy, point charge", shift, "eV")
show("Pore shift, field integral", w_ion - w_neutral, "eV")
show("Electrons outside pore, neutral Ca", leaked, "", 6)
show("Ca in pore, energy difference", -difference + shift, "eV")
show("Ca in pore, Slater", -eps[2] + shift, "eV")


# off-centre charge: solve the boundary conditions for each multipole
def off_centre(x, k):
    total, formula = 0.0, 0.0
    for l in range(40):
        matrix = np.array([[1.0, -1.0], [l, k * (l + 1)]])
        source = np.array([-x**l, (l + 1) * x**l])
        total += 0.5 * np.linalg.solve(matrix, source)[0] * x**l
        formula -= 0.5 * (l + 1) * (k - 1) / (k * (l + 1) + l) * x**(2 * l)
    assert abs(total - formula) < 1e-12
    return total / radius * EV


assert abs(off_centre(0.0, k_static) - shift) < 1e-10

# ---------- sizes of neglected effects ----------
ion = prepare(dft.UKS(calcium(main_basis, 1, 1)), "lda,vwn")
ion.kernel()
assert ion.converged
spin_change = ion.e_tot * EV - energy[0.0]
assert spin_change < 0


def ionization(mol, **options):
    neutral = solve(mol, 1.0, **options)
    cation = solve(mol, 0.0, dm0=np.array(neutral.make_rdm1()), **options)
    return (cation.e_tot - neutral.e_tot) * EV


large_basis = even_tempered((0.008, 2.0, 26), (0.02, 2.0, 17))
basis_change = ionization(calcium(large_basis)) + difference
assert abs(basis_change) < 0.01
show("Change of I, spin-polarized ion", spin_change, "eV")
show("Change of I, PBE", ionization(atom, xc="pbe,pbe") + difference, "eV")
show("Change of I, scalar relativity",
     ionization(atom, relativistic=True) + difference, "eV")
show("Change of I, larger basis", basis_change, "eV", 5)
show("Change of I, atom 3.5 angstrom off centre",
     off_centre(3.5 / radius_A, k_static) - shift, "eV")
show("Optical dielectric constant", k_optical, "", 1)
show("Change of I, optical constant", born_shift(k_optical) - shift, "eV")
show("Applied field", field_MV_cm, "MV/cm", 1)
show("Electron potential-energy change over pore radius", field_MV_cm * 0.01 * radius_A, "eV")
show("Thermal energy at 300 K",
     constants.k * 300 / constants.e, "eV")


def vertical_ionization(geometry):
    totals = []
    for charge in (0, 1):
        mol = gto.M(atom=geometry, basis="def2-svp", charge=charge,
                    spin=charge, verbose=0)
        mf = dft.UKS(mol) if charge else dft.RKS(mol)
        mf.xc = "lda,vwn"
        mf.grids.level = 1
        mf.conv_tol = 1e-7
        mf.max_cycle = 100
        mf.kernel()
        assert mf.converged
        totals.append(mf.e_tot * EV)
    return totals[1] - totals[0]


water = "; O 0 0 2.4; H 0 0.757 2.987; H 0 -0.757 2.987"
contact = vertical_ionization("Ca 0 0 0" + water) - vertical_ionization("Ca 0 0 0")
show("Change of I, water contact at 2.4 angstrom, small basis", contact, "eV", 2)

print("success")
```

Printed output:

```
f^(4/3) model, true midpoint error: -0.0583
f^(4/3) model, third-derivative estimate: -0.0392
He-like model, E(2)-E(1): -31.2373 eV
He-like model, midpoint slope: -31.1542 eV
He-like model, midpoint error: -0.0830 eV
Ca 4s eigenvalue at f=0.00: -9.1315 eV
Ca 4s eigenvalue at f=0.25: -7.7498 eV
Ca 4s eigenvalue at f=0.50: -6.4021 eV
Ca 4s eigenvalue at f=0.75: -5.0985 eV
Ca 4s eigenvalue at f=1.00: -3.8480 eV
Ca energy slope at f=0.5: -6.40211 eV
Ca ionization energy, energy difference: 6.4314 eV
Ca ionization energy, Slater: 6.4021 eV
Ca E(1)-E(0)-eps(1/2): -0.02931 eV
Ca third derivative at f=0.5: -0.7067 eV
Ca third derivative / 24: -0.02945 eV
Ca fifth derivative / 1920: 0.00013 eV
Ca error left after third-derivative term: 0.00013 eV
Ca error for step 0.5: -0.00368 eV
Ca error ratio, step 1 to step 0.5: 7.973
Ca ionization energy, Simpson: 6.4313 eV
Ca frozen-orbital xc part of error: 0.01170 eV
Ca relaxation energy r(0): -0.04475 eV
Ca relaxation energy r(1): -0.08576 eV
Ca relaxation part of error: -0.04101 eV
Pore radius: 7.0 angstrom
Static dielectric constant: 2.5
Pore shift of ionization energy, point charge: -0.6171 eV
Pore shift, field integral: -0.6171 eV
Electrons outside pore, neutral Ca: 0.000145
Ca in pore, energy difference: 5.8143 eV
Ca in pore, Slater: 5.7850 eV
Change of I, spin-polarized ion: -0.2202 eV
Change of I, PBE: -0.1455 eV
Change of I, scalar relativity: 0.0245 eV
Change of I, larger basis: -0.00012 eV
Change of I, atom 3.5 angstrom off centre: -0.1689 eV
Optical dielectric constant: 2.0
Change of I, optical constant: 0.1029 eV
Applied field: 1.0 MV/cm
Electron potential-energy change over pore radius: 0.0700 eV
Thermal energy at 300 K: 0.0259 eV
Change of I, water contact at 2.4 angstrom, small basis: -0.93 eV
success
```
